**Dose needed to coat a closed round hole, compared with a flat monitor**

For first-order Langmuir adsorption in molecular flow, the floor of a hole reaches coverage $1-\varepsilon$ at a mouth dose close to $\ln(1/\varepsilon)/s+M$. Here $s$ is the initial sticking probability, dose is counted in impacts per site on an open flat surface, and $M$ is the mean number of surface hits made by a non-sticking molecule released at the floor before it escapes. The program asserts that the view-factor value of $M$ agrees with ray tracing at aspect ratio 20, and that the mean-square axial hop is two thirds of the squared diameter. It also asserts that stepping the coverage through the pulse reproduces both the required dose and the coverage profile after the flat dose. The long-hole estimate of $M$ is required to lie within 5 percent at aspect ratio 50 and to be closer there than at 10. For aspect ratio 50, sticking 0.01 and a target of 99 percent, the output shows a flat dose of 460.5 and a hole dose of 4434, a ratio of 9.6. The remaining lines show how the ratio changes with sticking, give pulse times for an HfO$_2$ example, and size the effects left out, of which depletion above a dense array is the largest.

## Numerical check

```python
"""
Result under test: a closed round hole needs the dose
    dose_hole = ln(1/eps)/s + (nearly) M
for coverage 1-eps on its floor; a flat surface needs ln(1/eps)/s.
dose : molecules striking an open flat surface, per adsorption site
s    : initial sticking probability; sticking falls as s*(1-coverage)
M    : mean number of wall and floor hits of a molecule released at the
       floor, before it escapes through the mouth
aspect : depth/diameter. Lengths inside the hole are in diameters.
Long-hole estimate: M = 1.5*aspect**2 + 2.75*aspect + 0.5
Flow is molecular, re-emission follows the cosine law.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad
from scipy.linalg import toeplitz


def disc_view(h):
    """View factor between equal coaxial discs, h diameters apart."""
    x = 2 + 4 * np.asarray(h, dtype=float) ** 2
    return 2 / (x + np.sqrt(x * x - 4))


def hole_matrix(aspect, target_width):
    """Next-hit probabilities; element 0 is the floor, then rings upward."""
    n = int(round(aspect / target_width))
    w = aspect / n
    edge = np.arange(n + 1) * w
    ring_area = 4 * w                      # in units of the mouth area
    k = np.arange(1, n)
    hop = np.empty(n)
    hop[0] = 1 - 2 * (1 - disc_view(w)) / ring_area
    hop[1:] = (disc_view((k - 1) * w) - 2 * disc_view(k * w)
               + disc_view((k + 1) * w)) / ring_area
    K = np.zeros((n + 1, n + 1))
    K[1:, 1:] = toeplitz(hop)
    from_floor = disc_view(edge[:-1]) - disc_view(edge[1:])
    K[0, 1:] = from_floor
    K[1:, 0] = from_floor / ring_area
    escape = np.empty(n + 1)
    escape[0] = disc_view(aspect)
    escape[1:] = (disc_view(aspect - edge[1:])
                  - disc_view(aspect - edge[:-1])) / ring_area
    return K, escape, edge[:-1] + w / 2


def later_hits(K):
    return np.linalg.solve(np.eye(len(K)) - K, K.sum(axis=1))


def required_dose(K, escape, s, eps):
    """Mouth dose that gives the floor coverage 1-eps, and the coverages."""
    floor_dose = np.log(1 / eps) / s
    hits = later_hits(K)
    x = floor_dose + hits[0] - hits        # local doses, first guess
    dose = floor_dose + hits[0]
    for _ in range(60):
        left = np.exp(-s * x)
        residual = x - K @ (x - 1 + left) - dose * escape
        jac = np.eye(len(K)) - K * (1 - s * left)[None, :]
        jac[:, 0] = -escape                # floor dose fixed, mouth dose free
        step = np.linalg.solve(jac, -residual)
        dose += step[0]
        x[1:] += step[1:]
        if np.max(np.abs(step)) < 1e-8 * dose:
            return dose, 1 - np.exp(-s * x)
    raise RuntimeError("required_dose did not converge")


def coverage_after(K, escape, s, dose):
    """Coverages after a given mouth dose, from the pulse-integrated law."""
    x = np.zeros(len(K))
    for _ in range(500):
        left = np.exp(-s * x)
        residual = x - K @ (x - 1 + left) - dose * escape
        jac = np.eye(len(K)) - K * (1 - s * left)[None, :]
        step = np.linalg.solve(jac, -residual)
        x += step
        if np.max(np.abs(step)) < 1e-8 * dose:
            return 1 - np.exp(-s * x)
    raise RuntimeError("coverage_after did not converge")


def march(K, escape, s, eps, steps_per_flat):
    """Step the coverage through the pulse, flux solved anew each time."""
    flat = np.log(1 / eps) / s
    h = flat / steps_per_flat
    unit = np.eye(len(K))

    def rate(c):
        stay = 1 - s * (1 - c)
        flux = np.linalg.solve(unit - K * stay[None, :], escape)
        return s * (1 - c) * flux

    c = np.zeros(len(K))
    snapshot = None
    for i in range(1, 100 * steps_per_flat):
        old = c
        k1 = rate(c)
        k2 = rate(c + h * k1 / 2)
        k3 = rate(c + h * k2 / 2)
        k4 = rate(c + h * k3)
        c = c + h * (k1 + 2 * k2 + 2 * k3 + k4) / 6
        if i == steps_per_flat:
            snapshot = c.copy()
        if c[0] >= 1 - eps:
            y0, y1 = -np.log(1 - old[0]), -np.log(1 - c[0])
            part = (np.log(1 / eps) - y0) / (y1 - y0)
            return (i - 1 + part) * h, snapshot
    raise RuntimeError("floor never reached the target")


def ray_hits(aspect, number, rng):
    """Trace molecules released at the floor; mean hits and its error."""
    z = np.zeros(number)
    r = 0.5 * np.sqrt(rng.random(number))
    on_floor = np.ones(number, dtype=bool)
    hits, total, squares = 0, 0.0, 0.0
    while z.size:
        u = rng.random(z.size)
        angle = 2 * np.pi * rng.random(z.size)
        normal, parallel = np.sqrt(u), np.sqrt(1 - u)
        side, axial = parallel * np.cos(angle), parallel * np.sin(angle)
        new_z = z + axial * normal / (normal ** 2 + side ** 2)
        to_floor = (new_z < 0) & ~on_floor
        new_r = np.zeros(z.size)
        i = np.flatnonzero(to_floor)
        path = -z[i] / axial[i]
        new_r[i] = np.hypot(0.5 - path * normal[i], path * side[i])
        new_z[i] = 0.0
        f = np.flatnonzero(on_floor)
        c = np.cos(angle[f])
        reach = -r[f] * c + np.sqrt(0.25 - r[f] ** 2 * (1 - c * c))
        new_z[f] = reach * normal[f] / parallel[f]
        alive = new_z < aspect
        gone = z.size - np.count_nonzero(alive)
        total += gone * hits
        squares += gone * hits ** 2
        z, r, on_floor = new_z[alive], new_r[alive], to_floor[alive]
        hits += 1
    mean = total / number
    return mean, np.sqrt((squares / number - mean ** 2) / number)


def long_hole(aspect):
    return 1.5 * aspect ** 2 + 2.75 * aspect + 0.5


# ---- model inputs -------------------------------------------------------
aspect, s, eps, width = 50.0, 0.01, 0.01, 0.1
flat = np.log(1 / eps) / s

# ---- mean-square axial hop, straight from the cosine law ----------------
def hop_square(polar, azimuth):
    normal = np.sin(polar) * np.cos(azimuth)
    side = np.sin(polar) * np.sin(azimuth)
    dz = np.cos(polar) * normal / (normal ** 2 + side ** 2)
    return dz ** 2 * normal / np.pi * np.sin(polar)


hop2 = dblquad(hop_square, -np.pi / 2, np.pi / 2, 0, np.pi)[0]
assert abs(hop2 - 2 / 3) < 1e-6

# ---- hit count: matrix against ray tracing ------------------------------
M20 = later_hits(hole_matrix(20.0, width)[0])[0]
ray20, ray_err = ray_hits(20.0, 8000, np.random.default_rng(7))
# four standard errors plus the finite ring width
assert abs(ray20 - M20) < 4 * ray_err + 0.005 * M20

# ---- hit count of the example, ring width, long-hole estimate -----------
K, escape, height = hole_matrix(aspect, width)
M = later_hits(K)[0]
M_coarse = later_hits(hole_matrix(aspect, 2 * width)[0])[0]
ring_error = abs(M - M_coarse) / 3 / M     # error falls as width squared
assert ring_error < 0.005
M10 = later_hits(hole_matrix(10.0, width)[0])[0]
err10 = abs(long_hole(10.0) / M10 - 1)
err50 = abs(long_hole(aspect) / M - 1)
assert err50 < 0.05 and err50 < err10

# ---- pulse-integrated law against time stepping -------------------------
Kc, ec, _ = hole_matrix(aspect, 0.5)
Mc = later_hits(Kc)[0]
dose_march, profile_march = march(Kc, ec, s, eps, 46)
dose_law, _ = required_dose(Kc, ec, s, eps)
assert abs(dose_march / dose_law - 1) < 1e-3
assert np.max(np.abs(profile_march - coverage_after(Kc, ec, s, flat))) < 1e-4
assert (1 - eps) * Mc < dose_march - flat < Mc

# ---- main result --------------------------------------------------------
dose, cover = required_dose(K, escape, s, eps)
ratio = dose / flat
assert 8 < ratio - 1 < 9
after_flat = coverage_after(K, escape, s, flat)
half_depth = aspect - np.interp(0.5, after_flat[1:], height)
assert after_flat[0] < 0.01

table = []
for si in (1e-4, 1e-3, 1e-2, 1e-1, 1.0):
    di, ci = required_dose(K, escape, si, eps)
    fi = np.log(1 / eps) / si
    assert 0.989 * M < di - fi < M
    table.append((si, fi, di, di / fi))
assert all(p[3] < q[3] and p[2] > q[2] for p, q in zip(table, table[1:]))

# ---- HfO2 example; rough typical values ---------------------------------
T, p_torr, total_torr = 523.0, 0.1, 1.0
mass_u, carrier_u, cross_nm = 411.0, 28.0, 0.7
growth_nm, density, molar = 0.09, 9.7, 210.5
diam_nm, film_nm, pitch_nm, gap_mm = 100.0, 5.0, 200.0, 10.0
depth_nm = aspect * diam_nm
kT = const.k * T
mass = mass_u * const.atomic_mass
sites = density * 1e6 / molar * const.N_A * growth_nm * 1e-9   # per m2
pressure = p_torr * const.torr
flux = pressure / np.sqrt(2 * np.pi * mass * kT)
t_flat, t_hole = flat * sites / flux, dose * sites / flux
speed = np.sqrt(8 * kT / (np.pi * mass))

# effects left out of the model
narrow = depth_nm / (diam_nm - 2 * film_nm)
Kn, en, _ = hole_matrix(narrow, width)
dose_narrow, _ = required_dose(Kn, en, s, eps)
D_hole = diam_nm * 1e-9 * speed / 3
reduced = mass_u * carrier_u / (mass_u + carrier_u) * const.atomic_mass
n_total = total_torr * const.torr / kT
D_gas = 3 / (8 * n_total * (cross_nm * 1e-9) ** 2) * np.sqrt(
    kT / (2 * np.pi * reduced))
transit = (depth_nm * 1e-9) ** 2 / (2 * D_hole)
stored = pressure / kT * diam_nm * 1e-9 / 4 / sites
parasitic = 0.01 / dose
open_part = np.pi / 4 * (diam_nm / pitch_nm) ** 2
area_factor = 1 + 4 * aspect * open_part
gap_resistance = speed / 4 * gap_mm * 1e-3 / D_gas
feed_hole = dose + area_factor * gap_resistance
feed_flat = flat + gap_resistance
gap_time = (gap_mm * 1e-3) ** 2 / D_gas

# ---- output -------------------------------------------------------------
print(f"aspect ratio {aspect:.0f}, sticking {s}, target {1-eps:.2f}")
print(f"mean-square hop: {hop2:.6f} diameter^2")
print(f"M, aspect 20: matrix {M20:.1f}, rays {ray20:.1f} +- {ray_err:.1f}")
print(f"M, aspect 10: matrix {M10:.1f}, estimate {long_hole(10.0):.1f}")
print(f"M, aspect 50: matrix {M:.0f}, estimate {long_hole(aspect):.0f}")
print(f"ring-width error of M: {100*ring_error:.2f} %")
print(f"time stepping, coarse rings: dose {dose_march:.1f} per site")
print(f"integrated law, same rings:  dose {dose_law:.1f} per site")
print(f"flat dose: {flat:.1f} per site")
print(f"hole dose: {dose:.0f} per site")
print(f"extra dose: {dose-flat:.0f} per site")
print(f"total/flat: {ratio:.2f}, extra/flat: {ratio-1:.2f}")
print(f"lowest coverage at hole dose: {cover.min():.4f}")
print(f"floor coverage after flat dose: {after_flat[0]:.2e}")
print(f"half-coverage depth then: {half_depth:.1f} diameters")
print(f"sticking at which total = 2 flat: about {np.log(1/eps)/M:.2e}")
print("sticking, flat dose, hole dose (per site), ratio:")
for si, fi, di, ri in table:
    print(f"  {si:7.0e} {fi:10.1f} {di:10.1f} {ri:9.3f}")
print("HfO2 example (rough inputs)")
print(f"T {T:.0f} K, precursor {p_torr} Torr, total {total_torr} Torr")
print(f"precursor {mass_u:.0f} u, carrier {carrier_u:.0f} u")
print(f"hole {diam_nm:.0f} nm wide, {depth_nm:.0f} nm deep")
print(f"growth {growth_nm} nm/cycle, film density {density} g/cm3")
print(f"sites: {sites*1e-18:.2f} per nm2")
print(f"flux: {flux*1e-18:.3e} per nm2 per s")
print(f"pulse: flat {1e3*t_flat:.1f} ms, hole {1e3*t_hole:.1f} ms")
print(f"exposure flat: {p_torr*t_flat:.2e} Torr s")
print(f"exposure hole: {p_torr*t_hole:.2e} Torr s")
print(f"half-coverage depth after flat: {half_depth*diam_nm:.0f} nm")
print("Effects left out")
print(f"{film_nm:.0f} nm film: aspect {narrow:.1f}, dose {dose_narrow:.0f}"
      f" per site ({100*(dose_narrow/dose-1):+.1f} %)")
print(f"gas collisions, hole diffusion: {100*D_hole/D_gas:.2f} % slower")
print(f"transit time in hole: {1e6*transit:.2f} us")
print(f"gas stored in hole / wall sites: {stored:.1e}")
print(f"non-saturating probability for 1 % excess: {parasitic:.1e}")
print(f"array pitch {pitch_nm:.0f} nm: area factor {area_factor:.1f}")
print(f"gas gap {gap_mm:.0f} mm, collision diameter {cross_nm} nm")
print(f"gap resistance: {gap_resistance:.0f} dose per unit uptake")
print(f"array depletion: {100*(feed_hole/dose-1):+.0f} % dose")
print(f"flat-wafer depletion: {100*(feed_flat/flat-1):+.0f} % dose")
print(f"feed ratio, array/flat wafer: {feed_hole/feed_flat:.1f}")
print(f"gap diffusion time: {1e3*gap_time:.0f} ms")
print("PASS")
```

Output:

```
aspect ratio 50, sticking 0.01, target 0.99
mean-square hop: 0.666667 diameter^2
M, aspect 20: matrix 686.9, rays 691.3 +- 6.3
M, aspect 10: matrix 190.6, estimate 178.0
M, aspect 50: matrix 3985, estimate 3888
ring-width error of M: 0.25 %
time stepping, coarse rings: dose 4210.7 per site
integrated law, same rings:  dose 4210.7 per site
flat dose: 460.5 per site
hole dose: 4434 per site
extra dose: 3974 per site
total/flat: 9.63, extra/flat: 8.63
lowest coverage at hole dose: 0.9898
floor coverage after flat dose: 7.42e-03
half-coverage depth then: 13.4 diameters
sticking at which total = 2 flat: about 1.16e-03
sticking, flat dose, hole dose (per site), ratio:
    1e-04    46051.7    49999.0     1.086
    1e-03     4605.2     8564.2     1.860
    1e-02      460.5     4434.3     9.629
    1e-01       46.1     4025.7    87.418
    1e+00        4.6     3977.2   863.642
HfO2 example (rough inputs)
T 523 K, precursor 0.1 Torr, total 1.0 Torr
precursor 411 u, carrier 28 u
hole 100 nm wide, 5000 nm deep
growth 0.09 nm/cycle, film density 9.7 g/cm3
sites: 2.50 per nm2
flux: 7.577e+04 per nm2 per s
pulse: flat 15.2 ms, hole 146.2 ms
exposure flat: 1.52e-03 Torr s
exposure hole: 1.46e-02 Torr s
half-coverage depth after flat: 1335 nm
Effects left out
5 nm film: aspect 55.6, dose 5341 per site (+20.4 %)
gas collisions, hole diffusion: 0.08 % slower
transit time in hole: 2.28 us
gas stored in hole / wall sites: 1.8e-05
non-saturating probability for 1 % excess: 2.3e-06
array pitch 200 nm: area factor 40.3
gas gap 10 mm, collision diameter 0.7 nm
gap resistance: 61 dose per unit uptake
array depletion: +55 % dose
flat-wafer depletion: +13 % dose
feed ratio, array/flat wafer: 13.2
gap diffusion time: 15 ms
PASS
```
